# Why Si-H stretch relaxation accelerates on heating: verification in Python

```python
# Result under test: a harmonic Si-H stretch that decays by creating several
# bath quanta, whose energies add up to the stretch energy, relaxes at
#     Gamma(T) = Gamma0 * [ product(n_i + 1) - product(n_i) ],
# where n_i is the Bose occupation of bath mode i and Gamma0 the rate at T = 0.
# The rate rises with temperature whenever two or more quanta are created.
# down, up : rates of the steps v=1 -> 0 and v=0 -> 1 of the stretch
# pump     : rate of the v=0 -> 1 step driven by hot carriers
# Energies are in eV, temperatures in K, times in ns, rates in 1/ns.
import math
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

KB = k_joule / charge


def bose(energy, kT):
    return 1.0 / np.expm1(np.asarray(energy, dtype=float) / kT)


def decay_factor(modes, kT):
    n = bose(modes, kT)
    return float(np.prod(n + 1) - np.prod(n))


def fock_average(energy, quanta, kT, create, levels=400):
    """Thermal mean of squared matrix elements, from explicit matrices."""
    lower = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
    operator = np.linalg.matrix_power(lower.T if create else lower, quanta)
    weights = np.exp(-energy * np.arange(levels) / kT)
    weights /= weights.sum()
    return float(np.sum((operator**2) @ weights))


def ladder_generator(down, up, levels):
    """Rate matrix of a harmonic ladder; columns are initial states."""
    gen = np.zeros((levels, levels))
    for v in range(levels):
        if v > 0:
            gen[v - 1, v] += down * v
            gen[v, v] -= down * v
        if v < levels - 1:
            gen[v + 1, v] += up * (v + 1)
            gen[v, v] -= up * (v + 1)
    return gen


# Rough typical inputs for a passivated bond at a Si/SiO2 interface
stretch, bend, phonon = 0.26, 0.08, 0.02
modes = [bend, bend, bend, phonon]
lifetime_zero = 2.0
gamma0 = 1.0 / lifetime_zero
pump = 0.01
bend_lifetime = 0.01
carrier_temperature = 3000.0
top_rung = 10
assert abs(sum(modes) - stretch) < 1e-12


def step_rates(T):
    n = bose(modes, KB * T)
    return gamma0 * np.prod(n + 1), gamma0 * np.prod(n)


def rung_ratio(T):
    down, up = step_rates(T)
    return (pump + up) / (pump + down)


# Test: thermal averages of both directions from Fock-space matrices
for T in (300.0, 400.0, 1500.0):
    kT = KB * T
    forward = (fock_average(bend, 3, kT, True)
               * fock_average(phonon, 1, kT, True) / math.factorial(3))
    reverse = (fock_average(bend, 3, kT, False)
               * fock_average(phonon, 1, kT, False) / math.factorial(3))
    down, up = step_rates(T)
    assert abs(gamma0 * forward / down - 1) < 1e-9
    assert abs(gamma0 * reverse / up - 1) < 1e-9
    assert abs(reverse / forward / math.exp(-stretch / kT) - 1) < 1e-9
    closed_form = np.prod(bose(modes, kT)) / bose(stretch, kT)
    assert abs((forward - reverse) / closed_form - 1) < 1e-9

# Test: exact quantum decay into a phonon quasi-continuum (model units),
# started with 0, 1 or 2 bend quanta, against the golden-rule rate.
# The finite band width shifts the exact rate by up to about one percent.
spacing = 0.0025
detuning = np.arange(-400, 401) * spacing
raise_bend = np.diag(np.sqrt(np.arange(1.0, 8)), -1)
triple = np.linalg.matrix_power(raise_bend, 3)
coupling = math.sqrt(0.003 * spacing / (2 * math.pi * 6))
exact_rates = []
for start in (0, 1, 2):
    element = coupling * triple[start + 3, start]
    ham = np.diag(np.concatenate(([0.0], detuning)))
    ham[0, 1:] = ham[1:, 0] = element
    energies, vectors = np.linalg.eigh(ham)
    weight = vectors[0] ** 2
    survive = [abs(np.sum(weight * np.exp(-1j * energies * t)))**2
               for t in (50.0, 150.0)]
    exact = math.log(survive[0] / survive[1]) / 100.0
    golden = 2 * math.pi * element**2 / spacing
    assert abs(exact / golden - 1) < 0.03
    exact_rates.append((exact, golden))

# Test: mean quantum number of a ladder, hot enough for the reverse to count
T_hot = 1500.0
kT = KB * T_hot
down, up = step_rates(T_hot)
gamma_hot = gamma0 * decay_factor(modes, kT)
n_hot = float(bose(stretch, kT))
levels = 80
rungs = np.arange(levels)
initial = np.zeros(levels)
initial[3] = 1.0
time = 0.7 / gamma_hot
mean = rungs @ (expm(ladder_generator(down, up, levels) * time) @ initial)
assert abs((mean - n_hot) / (3 - n_hot) / math.exp(-0.7) - 1) < 1e-7
# A stretch cut to two levels relaxes at the sum, not at the difference
two_level = np.array([[-up, down], [up, -down]])
slow = -np.min(np.linalg.eigvals(two_level).real)
assert abs(slow / (down + up) - 1) < 1e-10
assert slow / gamma_hot > 1.1

# Test: steady state of the ladder under a strong pump
T_test, strong = 400.0, 0.5
down, up = step_rates(T_test)
gen = ladder_generator(down + strong, up + strong, levels)
gen[-1, :] = 1.0
right = np.zeros(levels)
right[-1] = 1.0
steady = np.linalg.solve(gen, right)
gamma_test = gamma0 * decay_factor(modes, KB * T_test)
expected = bose(stretch, KB * T_test) + strong / gamma_test
assert abs(rungs @ steady / expected - 1) < 1e-8
assert abs(steady[5] / steady[4] * (strong + down) / (strong + up) - 1) < 1e-7

# Test: sign and size of the temperature slope for random sets of modes
rng = np.random.default_rng(4)
for count in (2, 3, 4, 5, 6):
    for _ in range(20):
        split = rng.uniform(0.1, 1.0, count)
        split *= stretch / split.sum()
        T = rng.uniform(200.0, 900.0)
        h = 0.01
        numeric = (math.log(decay_factor(split, KB * (T + h)))
                   - math.log(decay_factor(split, KB * (T - h)))) / (2 * h)
        kT = KB * T
        slope = np.sum(split * (bose(split, kT) - bose(stretch, kT)))
        slope /= kT * T
        assert numeric > 0
        assert abs(numeric / slope - 1) < 1e-4
assert abs(decay_factor([stretch], KB * 700) - 1) < 1e-12
kT = 20.0
limit = stretch * kT**3 / np.prod(modes)
assert abs(decay_factor(modes, kT) / limit - 1) < 1e-3


# Neglected channel: four bends created while one 0.06 eV phonon is absorbed
absorbed = 4 * bend - stretch


def absorbing_factor(T):
    nb, na = bose(bend, KB * T), bose(absorbed, KB * T)
    return float((nb + 1)**4 * na - nb**4 * (na + 1))


for T in (300.0, 400.0):
    kT = KB * T
    direct = (fock_average(bend, 4, kT, True)
              * fock_average(absorbed, 1, kT, False)
              - fock_average(bend, 4, kT, False)
              * fock_average(absorbed, 1, kT, True)) / math.factorial(4)
    assert abs(direct / absorbing_factor(T) - 1) < 1e-9

# Printed results
print(f"stretch, bend, phonon: {stretch}, {bend}, {phonon} eV")
print(f"lifetime at 0 K (input): {lifetime_zero} ns")
print(f"pump rate (input): {pump} 1/ns")
print("exact / golden-rule decay, 0,1,2 initial bend quanta:",
      ", ".join(f"{a / b:.4f}" for a, b in exact_rates))
for T in (200.0, 300.0, 400.0, 500.0):
    kT = KB * T
    factor = decay_factor(modes, kT)
    print(f"T = {T:.0f} K: kT = {kT:.5f} eV")
    print(f"  n bend, phonon, stretch: {bose(bend, kT):.4f}, "
          f"{bose(phonon, kT):.4f}, {bose(stretch, kT):.2e}")
    print(f"  product(n+1), product(n): {np.prod(bose(modes, kT) + 1):.4f}, "
          f"{np.prod(bose(modes, kT)):.2e}")
    print(f"  factor F = {factor:.4f}, lifetime = "
          f"{lifetime_zero / factor:.3f} ns")
    print(f"  pumped mean v = {bose(stretch, kT) + pump / gamma0 / factor:.5f}"
          f", rung ratio r = {rung_ratio(T):.5f}")
kT = KB * 300
n_s = bose(stretch, kT)
part_bend = 3 * bend * (bose(bend, kT) - n_s)
part_phonon = phonon * (bose(phonon, kT) - n_s)
print(f"300 K: (n+1)^3 of bends = {(bose(bend, kT) + 1)**3:.4f}, "
      f"(n+1) of phonon = {bose(phonon, kT) + 1:.4f}")
print(f"300 K: apparent activation energy = {part_bend + part_phonon:.4f} eV")
print(f"  from bends {part_bend:.4f} eV, from phonon {part_phonon:.4f} eV")
ratio_change = (rung_ratio(400.0) / rung_ratio(300.0))**top_rung
print(f"(r at 400 K / r at 300 K)^{top_rung} = {ratio_change:.4f}")
best = minimize_scalar(rung_ratio, bounds=(250, 900), method="bounded")
assert rung_ratio(best.x - 30) > best.fun < rung_ratio(best.x + 30)
print(f"rung ratio is smallest at {best.x:.0f} K, r = {best.fun:.5f}")
print("Neglected effects:")
for shift in (-0.002, 0.002):
    b = bend + shift
    p = stretch - 3 * b
    print(f"  bend {b:.3f}, phonon {p:.3f} eV: F(300 K) = "
          f"{decay_factor([b, b, b, p], kT):.3f}")
print(f"  two bends + two 0.05 eV phonons: F(300 K) = "
      f"{decay_factor([bend, bend, 0.05, 0.05], kT):.3f}")
for T in (300.0, 400.0):
    share = absorbing_factor(T) / decay_factor(modes, KB * T)
    print(f"  absorbing channel / main, equal Gamma0, {T:.0f} K: {share:.3f}")
anharmonic = 0.01
print(f"  2->1 step lower by {anharmonic} eV: F(300 K) = "
      f"{decay_factor([bend] * 3 + [phonon - anharmonic], kT):.3f}")
for T in (300.0, 400.0):
    down, up = step_rates(T)
    print(f"  two-level rate / ladder rate - 1, {T:.0f} K: "
          f"{2 * up / (down - up):.2e}")
print(f"  bend lifetime (rough input): {bend_lifetime} ns")
print(f"  chance of return before bends cool, thermal bend quanta left out, 300 K: "
      f"{gamma0 * bose(phonon, kT) * bend_lifetime / 3:.2e}")
print(f"  extra bend quanta due to pump: {3 * pump * bend_lifetime:.1e}")
extra = pump * math.expm1(stretch / (KB * carrier_temperature))
print(f"  carriers at {carrier_temperature:.0f} K: added damping / Gamma(300 K)"
      f" = {extra / (gamma0 * decay_factor(modes, kT)):.4f}")
r300 = rung_ratio(300.0)
print(f"  population of rung {top_rung} ({top_rung * stretch:.1f} eV), 300 K: "
      f"{(1 - r300) * r300**top_rung:.1e}")
print("all good")
```

It prints:

```
stretch, bend, phonon: 0.26, 0.08, 0.02 eV
lifetime at 0 K (input): 2.0 ns
pump rate (input): 0.01 1/ns
exact / golden-rule decay, 0,1,2 initial bend quanta: 1.0010, 1.0039, 1.0098
T = 200 K: kT = 0.01723 eV
  n bend, phonon, stretch: 0.0097, 0.4563, 2.81e-07
  product(n+1), product(n): 1.4993, 4.21e-07
  factor F = 1.4993, lifetime = 1.334 ns
  pumped mean v = 0.01334, rung ratio r = 0.01316
T = 300 K: kT = 0.02585 eV
  n bend, phonon, stretch: 0.0474, 0.8564, 4.29e-05
  product(n+1), product(n): 2.1334, 9.15e-05
  factor F = 2.1333, lifetime = 0.938 ns
  pumped mean v = 0.00942, rung ratio r = 0.00933
T = 400 K: kT = 0.03447 eV
  n bend, phonon, stretch: 0.1089, 1.2715, 5.30e-04
  product(n+1), product(n): 3.0972, 1.64e-03
  factor F = 3.0956, lifetime = 0.646 ns
  pumped mean v = 0.00699, rung ratio r = 0.00694
T = 500 K: kT = 0.04309 eV
  n bend, phonon, stretch: 0.1851, 1.6929, 2.40e-03
  product(n+1), product(n): 4.4820, 1.07e-02
  factor F = 4.4713, lifetime = 0.447 ns
  pumped mean v = 0.00687, rung ratio r = 0.00683
300 K: (n+1)^3 of bends = 1.1492, (n+1) of phonon = 1.8564
300 K: apparent activation energy = 0.0285 eV
  from bends 0.0114 eV, from phonon 0.0171 eV
(r at 400 K / r at 300 K)^10 = 0.0520
rung ratio is smallest at 455 K, r = 0.00655
Neglected effects:
  bend 0.078, phonon 0.026 eV: F(300 K) = 1.833
  bend 0.082, phonon 0.014 eV: F(300 K) = 2.719
  two bends + two 0.05 eV phonons: F(300 K) = 1.499
  absorbing channel / main, equal Gamma0, 300 K: 0.061
  absorbing channel / main, equal Gamma0, 400 K: 0.104
  2->1 step lower by 0.01 eV: F(300 K) = 3.582
  two-level rate / ladder rate - 1, 300 K: 8.58e-05
  two-level rate / ladder rate - 1, 400 K: 1.06e-03
  bend lifetime (rough input): 0.01 ns
  chance of return before bends cool, thermal bend quanta left out, 300 K: 1.43e-03
  extra bend quanta due to pump: 3.0e-04
  carriers at 3000 K: added damping / Gamma(300 K) = 0.0163
  population of rung 10 (2.6 eV), 300 K: 5.0e-21
all good
```
